# Residence time and event choice for competing activated events: verification in Python

```python
"""
Result under test: if independent events i have memoryless waiting times with
constant rates k_i, the residence time T and the first event I obey
    P(T > t, I = i) = (k_i / K) exp(-K t),   K = sum of all k_i.
So T is exponential with mean 1/K, I has probability k_i/K, and T and I are
independent. Also tested: what fails when rates are not constant, and how a
high barrier makes the escape rate from a basin nearly constant.
Symbols: E_i barrier, nu attempt frequency, kT thermal energy.
Units: eV, K, s for the film; diffusion units L^2/D for the basin, where L is
the distance from the minimum to either exit and D the diffusion constant.
"""
import numpy as np
from scipy.constants import k as boltzmann, e as charge
from scipy.integrate import quad
from scipy.linalg import expm, eigh_tridiagonal
from scipy.stats import ks_2samp

# ---------- model film: rates of all events leaving one state ----------
temperature = 700.0
attempt = 1.0e13
names = ["lateral 1", "lateral 2", "lateral 3", "lateral 4",
         "inward", "capture"]
barriers = np.array([0.90, 0.90, 0.90, 0.90, 1.00, 1.05])
INWARD, CAPTURE = 4, 5
kT = boltzmann * temperature / charge
rates = attempt * np.exp(-barriers / kT)
total = rates.sum()
prob = rates / total

# ---------- joint law from its definition, by quadrature ----------
def first_event_density(s, i):
    """Clock i rings at s while every other clock is still silent."""
    others = np.delete(rates, i)
    return rates[i] * np.exp(-rates[i] * s) * np.prod(np.exp(-others * s))

for scaled_time in (0.0, 0.7, 2.0):
    t = scaled_time / total
    for i in range(len(rates)):
        value = quad(first_event_density, t, t + 45 / total, args=(i,),
                     epsabs=0, epsrel=1e-10, limit=200)[0]
        assert np.isclose(value, prob[i] * np.exp(-total * t), rtol=1e-8)

# ---------- same law from the master equation with absorbing products ----
generator = np.zeros((7, 7))
generator[1:, 0] = rates
generator[0, 0] = -total
for scaled_time in (0.3, 1.0, 3.0):
    t = scaled_time / total
    population = expm(generator * t)[:, 0]
    assert np.isclose(population[0], np.exp(-total * t), rtol=1e-9)
    assert np.allclose(population[1:], prob * (1 - np.exp(-total * t)),
                       rtol=1e-9)

# ---------- simulated independent clocks ----------
rng = np.random.default_rng(12345)
samples = 1_000_000
clocks = rng.exponential(1.0, (samples, len(rates))) / rates
residence = clocks.min(axis=1)
winner = clocks.argmin(axis=1)
frequency = np.bincount(winner, minlength=len(rates)) / samples
# Statistical tolerances: five standard errors.
freq_error = np.sqrt(prob * (1 - prob) / samples)
assert np.all(np.abs(frequency - prob) < 5 * freq_error)
assert abs(residence.mean() * total - 1) < 5 / np.sqrt(samples)
assert abs(residence.std() * total - 1) < 5 * np.sqrt(2 / samples)
inward_wait = residence[winner == INWARD]
assert abs(inward_wait.mean() * total - 1) < 5 / np.sqrt(inward_wait.size)
lost = winner != INWARD
leftover = clocks[lost, INWARD] - residence[lost]
assert abs(leftover.mean() * rates[INWARD] - 1) < 5 / np.sqrt(leftover.size)

# ---------- direct sampling with two uniform numbers ----------
cumulative = np.cumsum(rates)

def direct_move(u, v):
    waiting = -np.log(u) / total
    chosen = np.searchsorted(cumulative, v * cumulative[-1], side="right")
    return waiting, chosen

direct_time, direct_event = direct_move(1 - rng.random(samples),
                                        rng.random(samples))
direct_freq = np.bincount(direct_event, minlength=len(rates)) / samples
assert np.all(np.abs(direct_freq - frequency) < 5 * np.sqrt(2) * freq_error)
assert ks_2samp(direct_time[:50000], residence[:50000]).pvalue > 1e-4
u_example, v_example = 0.30, 0.95
time_example, event_example = direct_move(u_example, v_example)

# ---------- apparent activation energy of the total rate ----------
def log_total(beta):
    return np.log(np.sum(attempt * np.exp(-beta * barriers)))

beta, dbeta = 1 / kT, 1e-3
apparent = np.sum(prob * barriers)
slope = -(log_total(beta + dbeta) - log_total(beta - dbeta)) / (2 * dbeta)
assert np.isclose(slope, apparent, rtol=1e-7)

# ---------- independent clocks with memory: two stages in series ----------
# Each stage has rate 2k, so the mean of each clock is still 1/k.
k_fast, k_slow = 3.0, 1.0

def stage_survival(t, k):
    return np.exp(-2 * k * t) * (1 + 2 * k * t)

def stage_density(t, k):
    return (2 * k) ** 2 * t * np.exp(-2 * k * t)

for k_value in (k_fast, k_slow):
    clock_mean = quad(stage_survival, 0, np.inf, args=(k_value,))[0]
    assert np.isclose(clock_mean, 1 / k_value, rtol=1e-7)
memory_choice = quad(lambda t: stage_density(t, k_fast)
                     * stage_survival(t, k_slow), 0, np.inf)[0]
memory_mean = quad(lambda t: stage_survival(t, k_fast)
                   * stage_survival(t, k_slow), 0, np.inf)[0]
# Stage counting: two fast stages must finish before two slow stages.
share = k_fast / (k_fast + k_slow)
assert np.isclose(memory_choice, share**2 * (1 + 2 * (1 - share)), rtol=1e-7)
assert abs(memory_choice - share) > 0.05
assert abs(memory_mean * (k_fast + k_slow) - 1) > 0.1

def choice_at(t):
    fast = stage_density(t, k_fast) * stage_survival(t, k_slow)
    slow = stage_density(t, k_slow) * stage_survival(t, k_fast)
    return fast / (fast + slow)

def hazard(t, k, dt=1e-5):
    return -(np.log(stage_survival(t + dt, k))
             - np.log(stage_survival(t - dt, k))) / (2 * dt)

for t in (0.1, 1.0):
    h_fast, h_slow = hazard(t, k_fast), hazard(t, k_slow)
    assert np.isclose(choice_at(t), h_fast / (h_fast + h_slow), rtol=1e-6)
assert choice_at(0.1) - choice_at(1.0) > 0.02
for t in (0.2, 0.8):
    integral = quad(lambda s: stage_density(s, k_fast)
                    / stage_survival(s, k_fast) + stage_density(s, k_slow)
                    / stage_survival(s, k_slow), 0, t)[0]
    both = stage_survival(t, k_fast) * stage_survival(t, k_slow)
    assert np.isclose(np.exp(-integral), both, rtol=1e-8)

# ---------- basin with two exits: where constant rates come from ----------
cells = 60
start_x = 0.6

def basin(right_barrier):
    """Overdamped motion on a grid; both end points absorb."""
    x = np.linspace(-1, 1, cells + 1)
    h = 2 / cells
    height = np.where(x > 0, right_barrier, right_barrier + 1.0)
    V = height * np.sin(np.pi * x / 2) ** 2
    G = np.zeros((cells + 1, cells + 1))
    for a in range(1, cells):
        for b in (a - 1, a + 1):
            w = np.exp((V[a] - V[b]) / 2) / h**2
            G[b, a] += w
            G[a, a] -= w
    A = G[1:cells, 1:cells]
    modes, vectors = eigh_tridiagonal(-np.diag(A),
                                      -np.ones(cells - 2) / h**2)
    K = modes[0]
    q = np.abs(vectors[:, 0]) * np.exp(-V[1:cells] / 2)
    q /= q.sum()
    k_left = G[0, 1] * q[0]
    k_right = G[cells, cells - 1] * q[-1]
    assert np.isclose(k_left + k_right, K, rtol=1e-6)
    split = k_right / K
    start = int(np.argmin(np.abs(x - start_x)))
    p_quasi = np.zeros(cells + 1)
    p_quasi[1:cells] = q
    p_start = np.zeros(cells + 1)
    p_start[start] = 1.0
    step = expm(G * 0.05 / K)
    deviation = 0.0
    for n in range(1, 81):
        p_quasi, p_start = step @ p_quasi, step @ p_start
        decay = np.exp(-0.05 * n)
        # Repeated squaring of a stiff matrix limits accuracy here.
        assert abs(p_quasi[1:cells].sum() - decay) < 1e-6
        assert abs(p_quasi[cells] - split * (1 - decay)) < 1e-6
        deviation = max(deviation, abs(p_start[1:cells].sum() - decay))
    source = np.zeros(cells - 1)
    source[start - 1] = 1.0
    occupation = np.linalg.solve(-A, source)
    start_split = G[cells, cells - 1] * occupation[-1]
    return K, modes[1] / K, deviation, split, start_split

heights = (2.0, 6.0, 10.0)
basins = [basin(height) for height in heights]
separations = [b[1] for b in basins]
deviations = [b[2] for b in basins]
split_errors = [abs(b[3] - b[4]) for b in basins]
assert separations[0] < separations[1] < separations[2]
assert deviations[0] > deviations[1] > deviations[2]
assert deviations[0] > 0.05 and deviations[2] < 0.03
assert split_errors[0] > split_errors[1] > split_errors[2]
assert split_errors[2] < 0.01

# ---------- numbers for the text ----------
print(f"Temperature: {temperature:.0f} K; kT: {kT:.6f} eV")
print(f"Attempt frequency: {attempt:.1e} s^-1")
for label, i in (("each lateral hop", 0), ("inward hop", INWARD),
                 ("capture", CAPTURE)):
    print(f"{label}: barrier {barriers[i]:.2f} eV, "
          f"rate {rates[i]:.4e} s^-1, probability {prob[i]:.5f}")
print(f"All four lateral hops, probability: {prob[:4].sum():.5f}")
print(f"Lateral plus inward, cumulative: {prob[:5].sum():.5f}")
print(f"Total rate K: {total:.4e} s^-1")
print(f"Mean residence time 1/K: {1 / total:.4e} s")
print(f"Inverse inward rate: {1 / rates[INWARD]:.4e} s")
print(f"Apparent activation energy: {apparent:.5f} eV")
print(f"Sampled move: u = {u_example:.2f}, v = {v_example:.2f}")
print(f"  waiting time {time_example:.4e} s, event {names[event_example]}")
print(f"Simulated residences: {samples}")
print(f"  mean residence time: {residence.mean():.4e} s")
print(f"  standard deviation: {residence.std():.4e} s")
print(f"  inward frequency: {frequency[INWARD]:.5f}")
print(f"  capture frequency: {frequency[CAPTURE]:.5f}")
print(f"  mean wait when inward wins: {inward_wait.mean():.4e} s")
print(f"  mean leftover of losing inward clock: {leftover.mean():.4e} s")
print(f"Two-stage clocks: k = {k_fast:.0f} and {k_slow:.0f} s^-1")
print(f"  fast-first probability: {memory_choice:.5f}")
print(f"  rate-proportional value: {share:.5f}")
print(f"  mean residence: {memory_mean:.6f} s")
print(f"  inverse of summed k: {1 / (k_fast + k_slow):.6f} s")
print(f"  fast choice given T = 0.1 s: {choice_at(0.1):.5f}")
print(f"  fast choice given T = 1.0 s: {choice_at(1.0):.5f}")
print(f"Basin: start x/L = {start_x:.1f}, grid cells {cells}")
for height, result in zip(heights, basins):
    K, ratio, deviation, split, start_split = result
    print(f"Right barrier {height:.0f} kT, left {height + 1:.0f} kT:")
    print(f"  escape rate K: {K:.4e} D/L^2")
    print(f"  second decay rate over K: {ratio:.4e}")
    print(f"  largest sampled survival deviation: {deviation:.5f}")
    print(f"  right-exit probability, quasi-stationary: {split:.5f}")
    print(f"  right-exit probability, fixed start: {start_split:.5f}")
print("all assertions hold")
```

Printed output:

```
Temperature: 700 K; kT: 0.060321 eV
Attempt frequency: 1.0e+13 s^-1
each lateral hop: barrier 0.90 eV, rate 3.3135e+06 s^-1, probability 0.23399
inward hop: barrier 1.00 eV, rate 6.3142e+05 s^-1, probability 0.04459
capture: barrier 1.05 eV, rate 2.7563e+05 s^-1, probability 0.01946
All four lateral hops, probability: 0.93595
Lateral plus inward, cumulative: 0.98054
Total rate K: 1.4161e+07 s^-1
Mean residence time 1/K: 7.0616e-08 s
Inverse inward rate: 1.5837e-06 s
Apparent activation energy: 0.90738 eV
Sampled move: u = 0.30, v = 0.95
  waiting time 8.5020e-08 s, event inward
Simulated residences: 1000000
  mean residence time: 7.0660e-08 s
  standard deviation: 7.0608e-08 s
  inward frequency: 0.04460
  capture frequency: 0.01931
  mean wait when inward wins: 7.0854e-08 s
  mean leftover of losing inward clock: 1.5875e-06 s
Two-stage clocks: k = 3 and 1 s^-1
  fast-first probability: 0.84375
  rate-proportional value: 0.75000
  mean residence: 0.296875 s
  inverse of summed k: 0.250000 s
  fast choice given T = 0.1 s: 0.87097
  fast choice given T = 1.0 s: 0.79412
Basin: start x/L = 0.6, grid cells 60
Right barrier 2 kT, left 3 kT:
  escape rate K: 6.1734e-01 D/L^2
  second decay rate over K: 2.0102e+01
  largest sampled survival deviation: 0.17762
  right-exit probability, quasi-stationary: 0.68384
  right-exit probability, fixed start: 0.78122
Right barrier 6 kT, left 7 kT:
  escape rate K: 3.0980e-02 D/L^2
  second decay rate over K: 8.2335e+02
  largest sampled survival deviation: 0.05069
  right-exit probability, quasi-stationary: 0.71357
  right-exit probability, fixed start: 0.73003
Right barrier 10 kT, left 11 kT:
  escape rate K: 9.6445e-04 D/L^2
  second decay rate over K: 4.6713e+04
  largest sampled survival deviation: 0.01058
  right-exit probability, quasi-stationary: 0.72085
  right-exit probability, fixed start: 0.72399
all assertions hold
```
